# Chemical Hamiltonian approach

In a finite basis, a supermolecular calculation on a complex AB lets each monomer use the basis functions of its partner to lower its own internal energy. This lowering is the basis set superposition error (BSSE). The chemical Hamiltonian approach (CHA) identifies the terms of the Hamiltonian that cause it, omits them when the wave function is determined, and evaluates the energy of that wave function with the full Hamiltonian.

## Premises and notation

**Hamiltonian.** Atomic units are used, with the hartree $E_h$ for energy and the bohr $a_0$ for length. The electrons are nonrelativistic and move in the field of clamped cores. A core is a nucleus, or an ion represented by a real local potential, and each core belongs to one monomer. The monomers have $N_A$ and $N_B$ electrons, and $N=N_A+N_B$. The full Hamiltonian is

$$H=\sum_i h(i)+\sum_{i<j}g(i,j)+U,\qquad h=t+v_A+v_B. \tag{1}$$

Here $t=-\tfrac12\nabla^2$, $g(i,j)=1/r_{ij}$, and $v_A$, $v_B$ are the potentials of the cores of A and B. The core repulsion $U=U_A+U_B+U_{AB}$ consists of two intramolecular parts and an intermolecular part. The one-electron operators of the free monomers are $h_A=t+v_A$ and $h_B=t+v_B$.

**Basis.** Real spatial functions $\chi_a$ belong to A and span the space $\mathcal V_A$; functions $\chi_b$ belong to B and span $\mathcal V_B$. Greek indices run over both sets. The whole set is finite and linearly independent, so the overlap matrix $S_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle$ is invertible and the dimer space is the direct sum $\mathcal V=\mathcal V_A\oplus\mathcal V_B$. The two subspaces need not be orthogonal. The operators in (1) are assumed to give square-integrable results when applied to the basis functions and their products.

The orthogonal projectors on $\mathcal V_A$, $\mathcal V_B$ and $\mathcal V$ are $P_A$, $P_B$ and $P$. Their two-electron counterparts are $\Pi_A=P_A\otimes P_A$, $\Pi_B=P_B\otimes P_B$ and $\Pi=P\otimes P$. A product $\chi_\mu\chi_\nu$ means $\chi_\mu(1)\chi_\nu(2)$.

**Wave functions.** All eigenvalue problems are solved by full configuration interaction. The space $\mathcal F$ is spanned by the $N$-electron determinants formed from the basis functions and the two spin functions. The projection of $H$ on $\mathcal F$ is the Hermitian operator $H_V$, with orthonormal eigenvectors $\Theta_k$ and eigenvalues $E_0\le E_1\le\dots$. The normalised ground states of the free monomers, each in its own basis, are $\Psi_A$ and $\Psi_B$, with energies $E_A$ and $E_B$. Their normalised antisymmetrised product is $\Phi$.

**Ghost partner.** Monomer B is a ghost when its functions $\chi_b$ are kept but its cores and electrons are removed: $v_B=0$, $U_B=U_{AB}=0$ and $N_B=0$. In that case $E_B=0$ and $\Phi=\Psi_A$.

## Statement

Define a one-electron operator $\tilde h$ and a two-electron operator $\tilde g$ by their action on the basis:

$$\tilde h\chi_a=P_Ah_A\chi_a+Pv_B\chi_a,\qquad \tilde h\chi_b=P_Bh_B\chi_b+Pv_A\chi_b, \tag{2}$$

$$\tilde g\,\chi_\mu\chi_\nu=\begin{cases}\Pi_A\,g\,\chi_\mu\chi_\nu&\text{both functions on A},\\ \Pi_B\,g\,\chi_\mu\chi_\nu&\text{both functions on B},\\ \Pi\,g\,\chi_\mu\chi_\nu&\text{one on each monomer}.\end{cases} \tag{3}$$

The chemical Hamiltonian is

$$H_{\rm CHA}=\sum_i\tilde h(i)+\sum_{i<j}\tilde g(i,j)+U. \tag{4}$$

Under the premises above it has four properties.

**(i) Decomposition.** On $\mathcal F$, $H_V=H_{\rm CHA}+D$. The operator $D$ collects the parts of the intramolecular terms that lead out of the basis of their own monomer. The operator $H_{\rm CHA}$ is in general not Hermitian.

**(ii) Unperturbed monomers.** $H_{\rm CHA}=H_{\rm mon}+W$, where $W$ contains the intermolecular interactions and

$$H_{\rm mon}\Phi=(E_A+E_B)\,\Phi \tag{5}$$

whatever the overlap between the two basis sets.

**(iii) Ghost partner.** If B is a ghost, every eigenvector of A in its own basis is a right eigenvector of $H_{\rm CHA}$ with unchanged eigenvalue. By contrast, the lowest eigenvalue of $H_V$ lies below $E_A$ whenever $D\Psi_A\ne0$.

**(iv) Energy.** Let the CHA state $\Psi$ be the normalised right eigenvector that has the largest absolute overlap with $\Phi$. The CHA energy is defined as its expectation value of the full Hamiltonian:

$$H_{\rm CHA}\Psi=\tilde E\,\Psi,\qquad E_{\rm CHA}=\langle\Psi|H|\Psi\rangle. \tag{6}$$

This energy is real, satisfies $E_{\rm CHA}\ge E_0$, and differs from the eigenvalue $\tilde E$ by $\langle\Psi|D\Psi\rangle$. The interaction energy

$$\Delta E_{\rm CHA}=E_{\rm CHA}-E_A-E_B \tag{7}$$

is formed with the monomer energies in their own bases and vanishes for a ghost partner. Negative interaction energies denote attraction.

## Proof

### 1. The projected Hamiltonians

Let $\mathbf S_{AA}$ be the block of the overlap matrix that belongs to A. For any function $f$,

$$P_Af=\sum_{a,a'}\chi_a\,(\mathbf S_{AA}^{-1})_{aa'}\langle\chi_{a'}|f\rangle. \tag{8}$$

Indeed, the right side reproduces each $\chi_a$ and vanishes for $f$ orthogonal to $\mathcal V_A$. The same formula with $\mathbf S_{BB}$ or $\mathbf S$ gives $P_B$ or $P$. Since $\mathcal V_A$ lies inside $\mathcal V$,

$$PP_A=P_A,\qquad \Pi\,\Pi_A=\Pi_A, \tag{9}$$

and likewise for B.

To form $H_V$, apply $H$ to a function in $\mathcal F$ and then apply $P$ to every electron. In the term $h(i)$, the projectors of the other electrons commute with $h(i)$ and act on functions that already lie in $\mathcal V$, so they act as the identity. The same holds for the electrons other than $i$ and $j$ in the term $g(i,j)$. Therefore

$$H_V=\sum_i(Ph)(i)+\sum_{i<j}(\Pi g)(i,j)+U. \tag{10}$$

The same argument gives the Hamiltonian of free A in its own basis,

$$H_A=\sum_{i}(P_Ah_A)(i)+\sum_{i<j}(\Pi_Ag)(i,j)+U_A, \tag{11}$$

with sums over $N_A$ electrons and $H_A\Psi_A=E_A\Psi_A$. The operator $H_B$ is defined in the same way.

### 2. Splitting the intramolecular terms

The function $h_A\chi_a$ need not lie in $\mathcal V_A$. Split it into a part inside that space and a part orthogonal to it:

$$h_A\chi_a=P_Ah_A\chi_a+(1-P_A)h_A\chi_a.$$

By (11), the free monomer sees the first part and not the second. In the dimer, add $v_B\chi_a$, apply $P$ and use (9):

$$Ph\chi_a=P_Ah_A\chi_a+Pv_B\chi_a+(P-P_A)h_A\chi_a. \tag{12}$$

The first two terms are $\tilde h\chi_a$. By (9), the third equals $P(1-P_A)h_A\chi_a$, the orthogonal projection of $(1-P_A)h_A\chi_a$ on the dimer space $\mathcal V$. It contains no potential of B and is present even when B is a ghost.

For two electrons in functions of A, the same splitting gives

$$\Pi g\,\chi_a\chi_{a'}=\Pi_Ag\,\chi_a\chi_{a'}+(\Pi-\Pi_A)g\,\chi_a\chi_{a'}. \tag{13}$$

A pair with one function on each monomer has no counterpart in either free monomer. Its repulsion is classed as intermolecular and is kept whole.

Define the discarded operators by

$$d_1\chi_a=(P-P_A)h_A\chi_a,\qquad d_2\,\chi_a\chi_{a'}=(\Pi-\Pi_A)g\,\chi_a\chi_{a'}, \tag{14}$$

with the corresponding expressions for B, and with $d_2=0$ on mixed pairs. Linear independence of the basis makes (2), (3) and (14) unambiguous definitions of linear operators. Equations (12) and (13) then read $Ph=\tilde h+d_1$ and $\Pi g=\tilde g+d_2$. Insertion in (10) gives

$$H_V=H_{\rm CHA}+D,\qquad D=\sum_i d_1(i)+\sum_{i<j}d_2(i,j). \tag{15}$$

The three cases in (3) are each unchanged when the two functions are interchanged, and $g$ and the pair projectors commute with the exchange of the two electrons. Hence $\tilde g$ and $d_2$ commute with that exchange. It follows that $H_{\rm CHA}$ and $D$ commute with all permutations of the electrons and map $\mathcal F$ into itself. They contain no spin operators, so they also conserve the total spin.

### 3. Loss of Hermiticity

Take the scalar product of (12) with $\chi_b$ and use $P\chi_b=\chi_b$:

$$\langle\chi_b|\tilde h\chi_a\rangle=\langle\chi_b|h|\chi_a\rangle-\langle\chi_b|(1-P_A)h_A\chi_a\rangle.$$

Interchanging the monomers gives the transposed element. The matrix of $h$ is symmetric and cancels in the difference:

$$\langle\chi_a|\tilde h\chi_b\rangle-\langle\chi_b|\tilde h\chi_a\rangle=\langle\chi_b|(1-P_A)h_A\chi_a\rangle-\langle\chi_a|(1-P_B)h_B\chi_b\rangle. \tag{16}$$

The first term on the right depends on $v_A$ and the second on $v_B$, so they need not cancel. The illustration below supplies a case in which neither $\tilde h$ nor the many-electron operator $H_{\rm CHA}$ is Hermitian. With (15), this proves (i). Right and left eigenvectors must therefore be distinguished.

### 4. The product of the monomer states

Let $H_{\rm mon}$ consist of the terms of (2) and (3) that carry a monomer projector, together with $U_A+U_B$. The remainder $W$ consists of $Pv_B$ acting on functions of A, $Pv_A$ acting on functions of B, $\Pi g$ acting on mixed pairs, and $U_{AB}$. Both operators commute with permutations, by the argument of step 2.

Consider the product before antisymmetrisation,

$$\Omega=\Psi_A(1,\dots,N_A)\,\Psi_B(N_A+1,\dots,N).$$

In every term of its expansion, the first $N_A$ electrons occupy functions of A and the others occupy functions of B. On the first group, $H_{\rm mon}$ therefore acts as $H_A$ of (11), and on the second group it acts as $H_B$. A pair with one electron from each group is a mixed pair and contributes nothing to $H_{\rm mon}$. Thus

$$H_{\rm mon}\Omega=(H_A+H_B)\,\Omega=(E_A+E_B)\,\Omega.$$

The antisymmetriser commutes with $H_{\rm mon}$, so the antisymmetrised product obeys the same equation. This product does not vanish: distinct pairs of monomer determinants give distinct dimer determinants, and these are linearly independent because the basis is. Normalisation gives (5) and proves (ii).

No orthogonality between the monomers was used. If $W$ is switched off, $\Phi$ is a right eigenvector of the chemical Hamiltonian, so any departure of the CHA state from $\Phi$ is caused by the intermolecular operator $W$.

### 5. The ghost partner in the CHA

Let B be a ghost, and let $\Xi$ be any $N_A$-electron function built from functions of A alone. Then $W\Xi=0$, because $v_B=0$, $U_{AB}=0$, and $\Xi$ contains neither a function of B nor a mixed pair. By step 4,

$$H_{\rm CHA}\,\Xi=H_A\,\Xi. \tag{17}$$

The monomer space is thus invariant under $H_{\rm CHA}$. Order the determinants so that those without ghost functions come first, and let each column of a matrix hold the expansion coefficients of the image of one determinant. The matrix of $H_{\rm CHA}$ is then block triangular:

$$\mathbf H_{\rm CHA}=\begin{pmatrix}\mathbf H_A&\mathbf X\\ \mathbf 0&\mathbf Y\end{pmatrix}.$$

An eigenvector of $\mathbf H_A$, padded with zeros, is a right eigenvector with the same eigenvalue, whatever the position and form of the ghost functions. The remaining eigenvalues are those of $\mathbf Y$. This proves the first part of (iii).

### 6. The ghost partner in the conventional calculation

Equations (15) and (17) give

$$H_V\Psi_A=E_A\Psi_A+\eta,\qquad \eta=D\Psi_A.$$

Projectors can be omitted in an expectation value over a function that lies in their range. Hence $\langle\Psi_A|H_V|\Psi_A\rangle=\langle\Psi_A|H|\Psi_A\rangle=E_A$, and $\langle\Psi_A|\eta\rangle=0$.

Suppose that $\eta\neq0$. The functions $\Psi_A$ and $\eta/\|\eta\|$ are orthonormal. In their span, $H_V$ has the diagonal elements $E_A$ and $E_\eta=\langle\eta|H|\eta\rangle/\|\eta\|^2$ and the off-diagonal element $\|\eta\|$. The lower root of this two-dimensional problem is

$$E_-=\frac{E_A+E_\eta}{2}-\sqrt{\frac{(E_\eta-E_A)^2}{4}+\|\eta\|^2}. \tag{18}$$

The square root exceeds $|E_\eta-E_A|/2$, so $E_-<E_A$. By the variation theorem, the ground-state energy $E_A^{\rm gh}$ of A in the dimer basis is at most $E_-$. The superposition error of A therefore obeys

$$\delta_A\equiv E_A-E_A^{\rm gh}\ge E_A-E_->0. \tag{19}$$

The coupling that drives this lowering is $D\Psi_A$, the term that the CHA omits. This completes (iii). The error $\delta_B$ is defined in the same way, with A as the ghost.

### 7. The energy

Since $\Psi$ lies in $\mathcal F$, $E_{\rm CHA}=\langle\Psi|H_V|\Psi\rangle$. It is real because $H_V$ is Hermitian, even if $\tilde E$ is complex. Equations (6) and (15) give

$$(H_V-\tilde E)\Psi=D\Psi, \tag{20}$$

and the scalar product with $\Psi$ gives

$$E_{\rm CHA}=\tilde E+\langle\Psi|D\Psi\rangle. \tag{21}$$

Expand $\Psi=\sum_kc_k\Theta_k$, with $\sum_k|c_k|^2=1$. Then

$$E_{\rm CHA}-E_0=\sum_{k\ge1}(E_k-E_0)|c_k|^2\ge0. \tag{22}$$

For a ghost partner, $\Phi=\Psi_A$ is itself a right eigenvector and has the largest possible overlap with $\Phi$. Hence $\Psi=\Psi_A$ up to a phase, $E_{\rm CHA}=E_A$, and $\Delta E_{\rm CHA}=0$. This proves (iv).

## Expectation value and eigenvalue

Two consequences distinguish $E_{\rm CHA}$ from $\tilde E$. First, (5) and (15) give the energy of the frozen monomers as

$$\langle\Phi|H|\Phi\rangle=E_A+E_B+\langle\Phi|W\Phi\rangle+\langle\Phi|D\Phi\rangle. \tag{23}$$

The discarded functions in (14) are orthogonal to the space of their own monomer, but need not be orthogonal to the partner's functions that are occupied in $\Phi$. The last term of (23) can therefore differ from zero, although neither monomer has been reoptimised in the partner's basis. Omitting $D$ from the energy would remove this part of the frozen-monomer interaction.

Second, the scalar product of (20) with $\Theta_k$ gives $(E_k-\tilde E)c_k=\langle\Theta_k|D\Psi\rangle$. Suppose that $c_0\ne0$ and that $\tilde E\ne E_k$ for $k\ge1$. The equation for $k=0$, and (22) for the others, yield

$$\tilde E-E_0=-\frac{\langle\Theta_0|D\Psi\rangle}{c_0},\qquad E_{\rm CHA}-E_0=\sum_{k\ge1}\frac{(E_k-E_0)\,|\langle\Theta_k|D\Psi\rangle|^2}{|E_k-\tilde E|^2}. \tag{24}$$

Replace $D$ by $\varepsilon D$ and follow the root that starts from a nondegenerate $E_0$ at $\varepsilon=0$. By (24), the eigenvalue changes by $-\varepsilon\langle\Theta_0|D\Theta_0\rangle$ in first order, whereas the expectation value has no first-order change.

## Matrix form

Let $\mathbf h_A$, $\mathbf h_B$, $\mathbf v_A$ and $\mathbf v_B$ be the ordinary integral matrices over the dimer basis, and let $G_{\mu\nu,\rho\sigma}=\langle\chi_\mu\chi_\nu|g|\chi_\rho\chi_\sigma\rangle$. Let $\mathbf J_A$ be diagonal, with 1 for functions of A and 0 for those of B. Let $\mathbf R_A$ be $\mathbf S_{AA}^{-1}$ padded with zeros to the full dimension, and define $\mathbf J_B$ and $\mathbf R_B$ likewise.

With the column convention of step 5, $\tilde h\chi_\nu=\sum_\mu\chi_\mu\tilde{\mathbf h}_{\mu\nu}$. Inserting (8) in (2) and (3) gives

$$\tilde{\mathbf h}=\mathbf R_A\mathbf h_A\mathbf J_A+\mathbf R_B\mathbf h_B\mathbf J_B+\mathbf S^{-1}(\mathbf v_B\mathbf J_A+\mathbf v_A\mathbf J_B), \tag{25}$$

$$\begin{aligned}\tilde{\mathbf g}={}&(\mathbf R_A\otimes\mathbf R_A)\,\mathbf G\,(\mathbf J_A\otimes\mathbf J_A)+(\mathbf R_B\otimes\mathbf R_B)\,\mathbf G\,(\mathbf J_B\otimes\mathbf J_B)\\&+(\mathbf S^{-1}\otimes\mathbf S^{-1})\,\mathbf G\,(\mathbf J_A\otimes\mathbf J_B+\mathbf J_B\otimes\mathbf J_A).\end{aligned} \tag{26}$$

The conventional counterparts are $\mathbf S^{-1}(\mathbf h_A+\mathbf v_B)$ and $(\mathbf S^{-1}\otimes\mathbf S^{-1})\mathbf G$. The many-electron matrices follow by replacing each function, and each pair of functions, in a determinant by its image, summing the results and adding $U$ times the determinant. If $\mathbf S_N$ is the overlap matrix of the determinants, (6) becomes

$$\mathbf H_{\rm CHA}\mathbf c=\tilde E\,\mathbf c,\qquad E_{\rm CHA}=\frac{\mathbf c^\dagger\mathbf S_N\mathbf H_V\mathbf c}{\mathbf c^\dagger\mathbf S_N\mathbf c}. \tag{27}$$

## Illustration: a model LiH dimer

### Model

Take the collinear arrangement Li–H···Li–H, with monomer A on the left and cores at $z=0$, $\ell$, $\ell+s$ and $2\ell+s$. The assumed bond length is $\ell$ = 3.0 $a_0$, and the assumed H···Li separation is $s$ = 5.0 $a_0$.

Each monomer has two valence electrons. A proton acts on them through $-1/r$. A Li⁺ core acts through the model potential $-\operatorname{erf}(r/r_c)/r$, with an assumed radius $r_c$ = 2.5 $a_0$. The cores repel one another as unit point charges.

Each core carries one normalised Gaussian, $\chi_\mu=(2\zeta_\mu/\pi)^{3/4}e^{-\zeta_\mu r_\mu^2}$, where $r_\mu$ is the distance from its centre $z_\mu$. The assumed exponents are 0.06 $a_0^{-2}$ on Li and 0.2 $a_0^{-2}$ on H. All results below are those of this model.

### Integrals

By the Gaussian product theorem, $\chi_\mu\chi_\nu$ is $S_{\mu\nu}$ times a unit Gaussian charge with exponent $p_{\mu\nu}=\zeta_\mu+\zeta_\nu$ and centre $Z_{\mu\nu}=(\zeta_\mu z_\mu+\zeta_\nu z_\nu)/p_{\mu\nu}$. With $\kappa=\zeta_\mu\zeta_\nu/p_{\mu\nu}$,

$$S_{\mu\nu}=\left(\frac{2\sqrt{\zeta_\mu\zeta_\nu}}{p_{\mu\nu}}\right)^{3/2}e^{-\kappa(z_\mu-z_\nu)^2},\qquad t_{\mu\nu}=\kappa\left[3-2\kappa(z_\mu-z_\nu)^2\right]S_{\mu\nu}.$$

Two unit Gaussian charges with exponents $p$ and $q$ at distance $x$ have the Coulomb energy

$$f(p,q,x)=\frac1x\operatorname{erf}\!\left(x\sqrt{\frac{pq}{p+q}}\right),$$

taken as a limit at $x=0$. A core at $z_C$ contributes $-S_{\mu\nu}f(p_{\mu\nu},q,|Z_{\mu\nu}-z_C|)$ to the potential matrix, with $q=r_c^{-2}$ for Li⁺ and $q\to\infty$ for the proton. The repulsion integrals are

$$G_{\mu\nu,\rho\sigma}=S_{\mu\rho}S_{\nu\sigma}\,f(p_{\mu\rho},p_{\nu\sigma},|Z_{\mu\rho}-Z_{\nu\sigma}|).$$

For the functions on the H of A and the Li of B, the asymmetry (16) is −381 meV, so $\tilde h$ is not Hermitian.

### Monomers and ghosts

In its own basis each monomer has the energy $E_A=E_B$ = -0.63512 $E_h$. With B as a ghost, the discarded term has the norm $\|\eta\|$ = 552.1 meV. Equations (18) and (19) then require a conventional lowering of at least 32.1 meV.

Diagonalisation in the dimer basis gives $\delta_A$ = 38.3 meV and $\delta_B$ = 7.3 meV. With (25) and (26), each monomer ground state remains a right eigenvector in the presence of its ghost partner, and both lowerings are zero.

### Dimer

Two electrons of each spin in four spatial functions give $6\times6=36$ determinants. Repeated application of $1-(H_{\rm CHA}-E_0)/(2E_h)$ to $\Phi$, followed by normalisation, converges to a right eigenvector whose squared overlap with $\Phi$ is 0.9895.

The corresponding normalised left eigenvector has the squared overlap 0.9818 with $\Phi$. Right eigenvectors with other eigenvalues are orthogonal to it, so their squared overlaps with $\Phi$ are at most 0.0182. The vector found is therefore the CHA state $\Psi$.

The difference $\langle\Phi|H_{\rm CHA}\Psi\rangle-\langle\Psi|H_{\rm CHA}\Phi\rangle$ is 65.4 meV. It would vanish for a Hermitian operator, since both vectors have real coefficients.

| Treatment | Interaction energy | Value (meV) |
|---|---|---|
| Frozen monomers | $\langle\Phi\vert H\vert\Phi\rangle-E_A-E_B$ | -9.0 |
| Conventional, uncorrected | $E_0-E_A-E_B$ | -108.1 |
| Conventional, counterpoise corrected | $E_0-E_A^{\rm gh}-E_B^{\rm gh}$ | -62.5 |
| CHA eigenvalue | $\tilde E-E_A-E_B$ | -21.5 |
| CHA energy, equation (7) | $E_{\rm CHA}-E_A-E_B$ | -69.4 |

The frozen-monomer value contains $\langle\Phi|D\Phi\rangle$ = 9.5 meV, the last term of (23). The last two rows differ by $\langle\Psi|D\Psi\rangle$ = -48.0 meV, in agreement with (21).

The counterpoise correction raises the uncorrected interaction energy by $\delta_A+\delta_B$ = 45.6 meV, by lowering the monomer reference energies. The CHA keeps those references and changes the dimer wave function. It raises the interaction energy by 38.6 meV, positive as (22) requires, and gives $\Delta E_{\rm CHA}$ = -69.4 meV.